Equilibrium Radius of a Micropipe in Silicon Carbide

**1. Why a dislocation core may be empty**

Linear elasticity gives the strain around a screw dislocation as b/(2πρ), where b is the Burgers length and ρ the distance from the line. For b = 8 nm the strain would exceed one everywhere within 1.27 nm of the line, and the energy of a crystal filled up to the line would diverge. Linear elasticity applied to solid material all the way to the line can therefore neither give a finite energy nor explain an open tube along the dislocation. Such tubes occur in silicon carbide and are called micropipes. For a crystal in equilibrium with its vapour, their size requires a second energy, that of the wall.

Removing the most strained material releases elastic energy but creates surface. The balance fixes a radius, provided that b is held fixed and the crystal can exchange material with its vapour.

**2. The system and its elastic field**

Take a long cylindrical crystal of outer radius R with a coaxial round hole of radius r, and let z be the common axis. The displacement increases by b on a circuit around the hole. The material is linearly elastic. The wall has a constant free energy G per unit area, counted once for the single surface that bounds the hole. Material removed from the crystal enters a vapour with which the unstrained crystal is in equilibrium, so its transfer has no bulk cost. The ends are far away and, for the present, prevented from twisting.

The displacement is along z:

u_z = bθ/(2π), u_x = u_y = 0. (1)

When θ increases by 2π, u_z increases by b, as required. Since ∂θ/∂x = −y/ρ² and ∂θ/∂y = x/ρ², the nonzero engineering shear strains are

γ_xz = −by/(2πρ²), γ_yz = bx/(2πρ²). (2)

In an isotropic solid each is multiplied by the shear modulus μ to give the stress. The same holds in a hexagonal crystal whose c axis lies along z: these two strains produce no other stresses, and both have the modulus C44. For a screw dislocation along c, isotropy is therefore unnecessary, and μ means C44.

The field must satisfy force balance and leave the wall free. With τ = μγ,

∂τ_xz/∂x + ∂τ_yz/∂y = (μb/2π)(2xy/ρ⁴ − 2xy/ρ⁴) = 0. (3)

The normal to a cylinder is (x, y, 0)/ρ, so the traction along z is

(xτ_xz + yτ_yz)/ρ = (μb/2πρ³)(−xy + xy) = 0. (4)

The other traction components vanish because their stresses vanish. Equation (4) holds on every coaxial cylinder. Enlarging the hole therefore leaves the field in the remaining crystal unchanged, and no additional relaxation energy enters.

**3. Elastic energy and the equilibrium radius**

Squaring and adding the strains in (2) gives

γ² = b²(x² + y²)/(4π²ρ⁴) = b²/(4π²ρ²).

The elastic energy density is half the modulus times this square:

w(ρ) = μγ²/2 = μb²/(8π²ρ²). (5)

A ring of width dρ has area 2πρ dρ. The elastic energy per unit length is thus

E_el = ∫ from r to R of w(ρ) 2πρ dρ
= (μb²/4π) ∫ from r to R of dρ/ρ
= A ln(R/r), A = μb²/(4π). (6)

The hole has wall area 2πr per unit length. The part of the energy that depends on r is

E(r) = A ln(R/r) + 2πrG. (7)

The outer surface contributes a constant at fixed R. Differentiation at fixed b, R, μ and G gives

dE/dr = −A/r + 2πG. (8)

Setting this to zero gives r = A/(2πG). Inserting A from (6),

r_F = μb²/(8π²G). (9)

The second derivative is A/r², which is positive. The slope (8) changes sign once, from negative to positive, so r_F is the single minimum of (7) for 0 < r < R, provided R exceeds r_F. The outer radius enters the energy but not the equilibrium radius.

The same result follows from a thin shell at the wall. Removing a shell of thickness dr releases w(r)2πr dr and increases the surface energy by 2πG dr. These are equal when

w(r_F) = G/r_F. (10)

The released density falls as 1/r², whereas the capillary cost G/r falls only as 1/r. Strain energy therefore opens a narrow hole, and surface energy closes a wide one.

Two further relations follow from (9). The equilibrium wall energy is 2πr_F G = A, which does not depend on G: a cheaper surface gives a wider hole with the same total wall energy. The shear strain at the wall is

γ_wall = b/(2πr_F) = 4πG/(μb). (11)

A larger Burgers length thus gives a less strained wall, since r_F grows as b². Linear elasticity improves for large b and becomes doubtful for small b.

**4. When a filled core has lower energy**

The minimum of (7) compares hollow states with one another. A filled core is a separate competitor, whose atomic structure lies outside linear elasticity. Its energy can be written

E_filled = A ln(R/r_c), (12)

where the effective radius r_c is defined so as to include the core energy. It need not be the radius of any visible object. At equilibrium the hollow state has, from (7) and 2πr_F G = A,

E(r_F) = A[ln(R/r_F) + 1]. (13)

Subtracting (12) cancels ln R:

E(r_F) − E_filled = A[1 − ln(r_F/r_c)]. (14)

The hollow state is lower when r_F > e r_c, where e is the base of natural logarithms. Writing r_c = fb and using (9),

μb²/(8π²G) > efb,

and division by the positive quantity μb/(8π²G) yields

b > 8π²efG/μ. (15)

The threshold is proportional to f, which this model cannot supply. At threshold the wall strain is b/(2πefb) = 1/(2πef), about 0.12 for f = 0.5. Equation (15) is therefore an estimate of where hollow cores begin, not a sharp prediction.

**5. Vapour away from equilibrium**

During growth the vapour is supersaturated, and removing crystal has a bulk cost. Let v be the volume of one SiC pair and define the supersaturation s through the chemical driving energy kT ln(1 + s) per pair. The cost per unit volume is

g = kT ln(1 + s)/v. (16)

It is positive for growth and negative for evaporation. The hole has volume πr² per unit length, so

E_g(r) = A ln(R/r) + 2πrG + πr²g. (17)

The stationary condition is −A/r + 2πG + 2πrg = 0. Multiply by r/(2π) and use A/(2π) = Gr_F:

gr² + Gr − Gr_F = 0.

Now divide by Gr_F and set t = r/r_F and x = gr_F/G:

xt² + t − 1 = 0. (18)

The roots are t = [−1 ± √(1 + 4x)]/(2x). For the upper sign, multiplying numerator and denominator by 1 + √(1 + 4x) turns the numerator into 4x, and hence

r = 2r_F/[1 + √(1 + 4x)]. (19)

To identify this root, write the slope as dE_g/dr = (2πG/t)(xt² + t − 1). At a root its derivative has the sign of 2xt + 1, which equals +√(1 + 4x) for the upper sign. For a round hole, equation (19) is therefore a minimum with respect to the radius when x > −1/4.

For small |x|, √(1 + 4x) ≈ 1 + 2x and r ≈ r_F(1 − x): growth narrows the pipe. For large positive x, r ≈ r_F/√x, or

r² ≈ r_F G/g = μb²/(8π²g). (20)

Surface energy has dropped out. By (5), this is the radius at which the strain energy density equals the bulk driving energy g.

This limit holds only for a hole kept round. To see why, let the hole become an ellipse with semi-axes r(1 + ε) and r(1 − ε). With Z the complex position in the cross-section, the map Z = r(ζ + ε/ζ) takes the circle |ζ| = 1 to this ellipse. The displacement b arg(ζ)/(2π) satisfies force balance and leaves the wall free. Such a map preserves the elastic energy, which remains A ln(R/r) for R much larger than r. To second order in ε the perimeter is 2πr(1 + ε²/4), and the area is πr²(1 − ε²). The energy therefore changes by πrε²(G/2 − gr), which is negative when gr/G > 1/2. With (18), this means x > 3/4: the round hole then lowers its energy by flattening, and (19) no longer gives a stable pipe. This limit concerns small distortions. A strongly flattened, non-elliptic hole can have the lower energy slightly earlier, for example at x = 0.74, so just below 3/4 the round pipe is only metastable.

For −1/4 < x < 0 the second root is a maximum at larger r, provided it lies below R; for small |x| it is near r_F/|x|. A pipe at the minimum is then stable against small changes of radius, but one widened past the maximum continues to open. The two roots meet at r = 2r_F when x = −1/4, and the minimum disappears. For still lower x the slope is negative at every r, and the pipe opens without limit within this model. The critical driving energy is

|g| = G/(4r_F). (21)

**6. A cylinder free to twist**

The stress of the screw dislocation exerts a torque on each cross-section. If the ends are free, the cylinder relaxes by a uniform twist α per unit length, which adds αρ to the shear strain:

γ = b/(2πρ) + αρ. (22)

Inserting this in ∫(μγ²/2)2πρ dρ gives three terms:

E_el(α) = A ln(R/r) + μbα(R² − r²)/2 + πμα²(R⁴ − r⁴)/4. (23)

Setting the derivative with respect to α to zero,

μb(R² − r²)/2 + πμα(R⁴ − r⁴)/2 = 0.

Since R⁴ − r⁴ = (R² − r²)(R² + r²), the twist is α = −b/[π(R² + r²)]. At the minimum of a quadratic the net change is half the linear term, so the energy changes by

ΔE = −A(R² − r²)/(R² + r²). (24)

Its derivative with respect to r is 4ArR²/(R² + r²)², approximately 4Ar/R² for r much smaller than R. Adding this to (8), dividing by A and using 2πG/A = 1/r_F gives

−1/r + 1/r_F + 4r/R² = 0.

Put r = r_F(1 + δ) and retain first order in δ, so that 1/r ≈ (1 − δ)/r_F. Then

δ = −4(r_F/R)². (25)

Twisting can lower the total energy noticeably while barely moving the radius, because most of the gain (24) does not depend on r.

**7. Splitting into smaller dislocations**

Equation (9) holds at fixed b. A pipe with b = Nc could instead divide into N parallel screw dislocations of Burgers length c, with N ≥ 2. To compare the energies, consider first two screws of Burgers lengths b₁ and b₂ a distance d apart. If **ρ₁** and **ρ₂** are the vectors from the two lines to a point in the plane, the cross term in the energy density is

w₁₂ = (μb₁b₂/4π²) **ρ₁**·**ρ₂**/(ρ₁²ρ₂²). (26)

Let z now denote the complex position x + iy measured from the first line, with the second line at the real number d, and let a star denote complex conjugation. The geometrical factor is the real part of (1/z)[1/(z − d)]*.

For |z| < d, expansion of the second factor gives

(1/z)[1/(z − d)]* = −(1/zd) Σ (z*/d)ⁿ, n = 0, 1, 2, …

Every term varies as exp[−i(n + 1)θ] and averages to zero around a circle. For |z| > d the expansion is

(1/z)[1/(z − d)]* = (1/|z|²) Σ (d/z*)ⁿ,

and only the n = 0 term survives the average. Integration over a disc of radius R therefore gives ∫ from d to R of 2πρ dρ/ρ² = 2π ln(R/d), and

E₁₂ = (μb₁b₂/2π) ln(R/d). (27)

Corrections from the outer boundary are neglected, which requires R to be much larger than d.

Let A₁ = μc²/(4π), so that A = N²A₁. Each unit screw has a filled core of effective radius r_c. There are N(N − 1)/2 pairs, each contributing 2A₁ ln(R/d_ij). If d is the geometric mean of the pair distances, then

E_split = A₁[N ln(R/r_c) + N(N − 1) ln(R/d)]. (28)

The pipe energy is N²A₁[ln(R/r_F) + 1]. The coefficient of ln R is N² in both states and cancels. Measuring the remaining lengths in units of r_c,

E_pipe − E_split = A₁{N² − N² ln(r_F/r_c) + N(N − 1) ln(d/r_c)}.

The split state is lower when this is positive:

ln(d/r_c) > [N/(N − 1)][ln(r_F/r_c) − 1]. (29)

A sufficiently large separation satisfies this condition if the crystal is larger still. The pipe is then at best metastable. The comparison concerns end states and does not give the barrier between them.

For N screws equally spaced on a ring of radius a, the distances from one screw to the others have the product Na^(N−1). This follows by setting z = 1 in (z^N − 1)/(z − 1) = 1 + z + … + z^(N−1), whose roots are the other N − 1 points of the unit ring. Hence d = aN^(1/(N−1)).

**8. A micropipe in a 4H-SiC epitaxial layer**

Consider a micropipe continued from a 4H-SiC substrate into a layer grown by hot-wall chemical vapour deposition at 1900 K. Rough material values are c = 1.0 nm, C44 = 160 GPa and G = 2 J/m². The chosen Burgers length is b = 8c = 8 nm, and R = 10 μm. The values below describe a section far from the growing surface: many times r_F away for the radius, and many times R away for the energy out to R. A thin layer meets the first condition over most of its depth, but not the second. Equation (9) gives

r_F = (160 × 10⁹ Pa)(8 × 10⁻⁹ m)²/[8π²(2 J/m²)] = 6.48 × 10⁻⁸ m.

The radius is about 65 nm and the diameter 130 nm. Numerical minimisation of the surface energy plus the integrated elastic energy density gives 64.846 nm, the same as the formula to the digits printed. The material inputs justify far fewer digits.

The energy scale is A = 5086 eV/nm, which is also the wall energy. The elastic energy out to R is 5086 ln(10000/64.846) = 25,625 eV/nm. Most of the energy is thus elastic. Because (6) is logarithmic, half of the elastic energy lies within √(r_F R) = 0.8 μm of the axis and half beyond it. The radius is nevertheless decided at the wall. There both sides of (10) equal 0.193 eV/nm³.

The wall strain is 8/(2π × 64.8) = 0.020 and the shear stress is 3.1 GPa. This stress acts on the basal plane, along which silicon carbide can slip at growth temperature. Plastic flow is left out of the model, so the radius and energies given here apply to a crystal that remains elastic. If nonlinear corrections are of relative order γ² with a coefficient near one, they are about 4 × 10⁻⁴ of the energy density at the wall. That coefficient has not been calculated.

Supersaturation matters much more. With v = 0.0208 nm³ and kT = 0.1637 eV, a value s = 0.01 gives

g = 0.1637 ln(1.01)/0.0208 = 0.078 eV/nm³.

Since G = 12.48 eV/nm², x = 0.078 × 64.8/12.48 = 0.41, and (19) gives r = 49 nm, or 0.76r_F. At s = 0.10, (19) gives 26 nm, or 0.39r_F, but x is then 3.9. This value applies only to a hole kept round, since a free one would flatten. In the other direction, the limit (21) is 0.048 eV/nm³, corresponding to an undersaturation of only 0.61 %. The radius of the minimum approaches 130 nm there, and beyond it no equilibrium pipe exists. The bulk driving energy is small per SiC pair, but it acts on the whole volume of the hole.

The material parameters enter (9) directly. At fixed b and μ, changing G to 1 or 4 J/m² gives radii of 130 or 32 nm. At fixed b and G, an assumed 10 % softening of C44 gives 58 nm. Using a rough basal shear modulus of 200 GPa in place of C44 would give 81 nm, 25 % above the value for the correct modulus. Free twisting changes the radius by only −1.7 × 10⁻⁴ of its value.

For filled cores with f = 0.25, 0.5 and 1, the hollow state wins above b = 0.67, 1.34 and 2.68 nm respectively. With the vapour at equilibrium and f within this range, a dislocation with b = c may be filled or hollow, while one with b = 3c is hollow. Growth raises the threshold: using (17) in place of (7), it is about 3.4 nm for s = 0.10 and f = 1, so the filled core then has the lower energy at b = 3c. The pipe with b = 8c lies well above the threshold.

Its stability against splitting is different. With N = 8 and r_c = 0.5 nm for each unit screw, (29) gives

ln(d/r_c) > (8/7)[ln(64.8/0.5) − 1] = 4.42,

so, with the vapour at equilibrium, splitting lowers the energy above a mean spacing of 41 nm. For a ring this means a radius above 31 nm. Unit screws placed on a ring as large as the original pipe would have an energy 3315 eV/nm below that of the pipe. The radius (9) is therefore an equilibrium for one undivided dislocation, not the lowest state available to the same total Burgers length.

Real micropipes have diameters from roughly a tenth of a micrometre to several micrometres, so the example lies at the small end. With the vapour at equilibrium and the same b and μ, a diameter of 1 μm would require G smaller by the factor 1000/130 = 7.7, about 0.26 J/m². At fixed G and μ, it would instead require b larger by √7.7 = 2.8, about 22c. Reported fits of measured diameters and Burgers lengths to (9) have given G/μ of order 10⁻³ nm, about a tenth of the 0.0125 nm used here, so a real pipe with b = 8c may be nearer 1 μm than 130 nm wide. The chosen G is a rough value for a clean surface; the gas may change it, and the wall may not reach equilibrium with the vapour during growth. If it does, a supersaturation of 1 % reduces the radius of the 65 nm pipe by 24 %. For the 1 μm pipes just described, x = gr_F/G exceeds 3/4 at the same supersaturation, so a round hole is no longer stable against flattening. The actual supersaturation inside a pipe may differ from these chosen values. Faceting of the wall, its surface elasticity and the pit where the pipe meets the growing surface are also left out, and their effects are not estimated here. The numerical output below lists the inputs and main results of this example.

Computed values

```
INPUTS (rough values for 4H-SiC)
c axis = 1.00 nm, a axis = 0.31 nm
Burgers length b = 8 c = 8.00 nm
shear modulus C44 = 160 GPa = 998.6 eV/nm^3
surface energy G = 2.0 J/m^2 = 12.483 eV/nm^2
outer radius R = 10.0 um
temperature = 1900 K, kT = 0.1637 eV
volume per SiC pair = 0.02081 nm^3
EQUILIBRIUM PIPE
radius from formula = 64.846 nm
radius from energy minimum = 64.846 nm
diameter = 129.7 nm
A = mu b^2/(4 pi) = 5086.0 eV/nm
wall surface energy = 5086.0 eV/nm
elastic energy to R = 25625.2 eV/nm
total energy = 30711.2 eV/nm
energy density at wall = 0.1925 eV/nm^3
G/r at wall = 0.1925 eV/nm^3
shear strain at wall = 0.01963
wall strain squared = 3.86e-04
shear stress at wall = 3.14 GPa
NEGLECTED EFFECTS
supersaturation 1 %: g = 0.0783 eV/nm^3, x = 0.407
  radius = 49.49 nm, ratio to r_F = 0.763
supersaturation 10 %: g = 0.7500 eV/nm^3, x = 3.896
  radius = 25.57 nm, ratio to r_F = 0.394
opening limit |g| = 0.0481 eV/nm^3
undersaturation at that limit = 0.610 %
radius at that limit = 129.7 nm
radius if G = 1 J/m^2: 129.7 nm
radius if G = 4 J/m^2: 32.4 nm
radius if C44 is 10 % softer: 58.4 nm
radius if basal modulus 200 GPa is used: 81.1 nm
relative shift from free twist = -1.68e-04
FILLED CORE AND SPLITTING
core radius 0.25 b: hollow wins above b = 0.671 nm
core radius 0.50 b: hollow wins above b = 1.341 nm
core radius 1.00 b: hollow wins above b = 2.683 nm
unit-screw core radius = 0.50 nm
splitting pays above mean spacing = 41.4 nm
same limit as ring radius = 30.8 nm
energy gain, ring of pipe radius = 3315.0 eV/nm
```
